# Why a Polar Superlattice Without Vacuum Needs No Dipole Correction

Take a periodic cell of 2 nm GaN and 3 nm AlN, with no vacuum, and apply a dipole correction to its finished charge density. In the model worked out below, the lowest interband transition moves from 3.29 eV to 2.73 eV if the correction's potential jump is centred in the AlN, and to 0.96 eV if it is centred in the GaN. The crystal is the same in all three cases. A numerical setting with no counterpart in the material has decided the answer.

The belief behind such a calculation is reasonable. A polar slab in a periodic cell has a dipole, periodicity forces the potential to return to its starting value, and a false field results. A dipole correction removes it. A polar superlattice also has a layered cell, a dipole and internal fields, so the same remedy seems to apply. What differs is the meaning of the periodic boundary condition.

## What periodicity imposes

Let \(z\) be the stacking direction, \(L\) the cell length and \(\rho(z)\) the charge density averaged over the plane, including bound charge. The cell is neutral. Its own electrostatic field \(E\), positive along \(+z\), obeys \(dE/dz=\rho/\varepsilon_0\). A periodic potential has equal values at both ends of the cell, so

\[
\int_{z_0}^{z_0+L}E\,dz=0 .
\]

The dipole per area of a window starting at \(z_0\) follows by integrating by parts:

\[
m(z_0)=\int_{z_0}^{z_0+L}z\rho\,dz
=\varepsilon_0\big[zE\big]_{z_0}^{z_0+L}-\varepsilon_0\int_{z_0}^{z_0+L}E\,dz .
\]

The last integral vanishes and \(E(z_0+L)=E(z_0)\), which leaves

\[
m(z_0)=\varepsilon_0 L\,E(z_0).
\]

The "dipole of the cell" is therefore the field at the place where the cell was cut, multiplied by \(\varepsilon_0L\). In a vacuum region free of charge, \(E\) is uniform and every cut gives the same dipole. In a filled cell the dipole changes with the cut, and it changes sign between layers whose fields are opposed.

## The layer fields

Now let layer \(i\) have thickness \(l_i\), polarization \(P_i\) at zero field, and relative permittivity \(\varepsilon_i=1+\chi_i\). The response is taken as local and linear, and there is no free charge. The displacement \(D=\varepsilon_0\varepsilon_iE_i+P_i\) is then the same in every layer. For two layers, called \(c\) and \(o\),

\[
\varepsilon_0\varepsilon_cE_c+P_c=\varepsilon_0\varepsilon_oE_o+P_o,
\qquad l_cE_c+l_oE_o=0 .
\]

The second equation gives \(E_o=-l_cE_c/l_o\). Inserting this in the first and multiplying by \(l_o\),

\[
\varepsilon_0E_c(\varepsilon_cl_o+\varepsilon_ol_c)=l_o(P_o-P_c),
\]

\[
E_c=\frac{l_o(P_o-P_c)}{\varepsilon_0(\varepsilon_ol_c+\varepsilon_cl_o)} . \tag{1}
\]

A constant added to both polarizations drops out.

Consider first a slab (\(o=s\)) in vacuum (\(c=v\), with \(\varepsilon_v=1\), \(P_v=0\)). Equation (1) gives a vacuum field

\[
E_v=\frac{l_sP_s}{\varepsilon_0(\varepsilon_sl_v+l_s)} .
\]

An isolated neutral slab with no applied field has \(E_v=0\), hence \(D=0\) and \(E_s=-P_s/(\varepsilon_0\varepsilon_s)\). The periodic result is wrong, though the error fades as \(1/l_v\) for thick vacuum. For a model slab with \(P_s=1\) µC/cm², \(\varepsilon_s=10\) and \(l_s=2\) nm, the vacuum field is 1.03 MV/cm with 2 nm of vacuum and 0.36 MV/cm with 6 nm. The slab field is −1.03 and −1.09 MV/cm in the two cells, against −1.13 MV/cm for the isolated slab. Here the belief is right: the field in the vacuum belongs to the cell and not to the slab.

## Why the superlattice differs

In a superlattice the neighbouring cells are real material. What must be asked is whether a real stack has zero mean field. Let \(N\) periods lie between two plates, with voltage \(V=\int E\,dz\) from end to end. Since \(D\) is uniform,

\[
E_i=\frac{D-P_i}{\varepsilon_0\varepsilon_i},\qquad
\sum_i l_iE_i=\frac VN ,
\]

where the sum runs over one period. Compare this with the same stack at \(V=0\). The polarizations are unchanged, so the two states differ by a shift \(\delta D\) with

\[
\frac{\delta D}{\varepsilon_0}\sum_j\frac{l_j}{\varepsilon_j}=\frac VN,
\qquad
\delta E_i=\frac{\delta D}{\varepsilon_0\varepsilon_i}
=\frac{V}{N\varepsilon_i\sum_jl_j/\varepsilon_j}. \tag{2}
\]

For plates in short circuit the shift is zero, and the periodic cell gives the layer fields for any whole number of periods. If \(V\) is bounded, the shift falls as \(1/N\). A bound exists when the ends can exchange charge: once the voltage exceeds roughly the band gap divided by \(e\), the valence band at one end lies above the conduction band at the other, and charge transfer lowers the energy. The zero-mean-field cell then describes the interior of a thick stack.

This argument has conditions. A thin stack whose end charges are uncompensated, or a device under bias, has a non-zero mean field. It needs a calculation at the appropriate displacement or mean field, and a dipole correction inside the material does not supply one.

## GaN/AlN in numbers

Let the GaN well have \(l_w=2\) nm and \(\varepsilon_w=10\), and the AlN barrier \(l_b=3\) nm and \(\varepsilon_b=9\). Take \(\Delta P=P_b-P_w=10\) µC/cm². These are rough typical values, with the effect of strain on polarization included in \(\Delta P\). In field units \(\Delta P/\varepsilon_0=112.9\) MV/cm, and equation (1) gives

\[
E_w=\frac{3\times112.9}{9\times2+10\times3}=7.06\ \text{MV/cm},
\]

\[
E_b=-\frac{2\times112.9}{48}=-4.71\ \text{MV/cm}.
\]

The voltages over well and barrier are +1.41 V and −1.41 V. They cancel over the period, but neither field is zero. With 3.4 V across the whole stack, equation (2) changes the well field by 0.64 MV/cm for 10 periods and by 0.16 MV/cm for 40.

The fields tilt the bands. The electron potential energy \(U\) obeys \(dU/dz=eE\), and both band edges follow it. I use a one-band effective-mass equation for the electron and another for the hole, with masses 0.2 and 1.0 free-electron masses in both layers. The GaN gap is 3.4 eV, and the barrier offsets are 2.0 eV for electrons and 0.8 eV for holes, again rough values. The transition energy is the gap plus the two lowest energies at zero superlattice wavevector, without exciton binding. Expansion in 121 plane waves gives 3.294 eV, and 241 plane waves change this by 0.004 meV.

If all fields are deleted by hand, the transition lies at 3.734 eV. The physical fields thus lower it by 0.44 eV, which is much less than the 1.41 eV drop across the well. The reason is visible in the energies. The tilt reduces the separation of the band edges across the well to \(3.40-1.41=1.99\) eV, but the sum of the confinement energies, measured from those edges, rises from 0.33 to 1.31 eV. The squared overlap of the electron and hole envelopes falls from 0.99 to 0.17, because the field pulls the carriers to opposite sides. Flat bands therefore describe a different emitter, both in energy and in overlap.

## What the correction does to a finished density

A dipole correction adds a sawtooth potential. Let \(s(z)\) be periodic, with slope 1 outside a jump region of width \(w\) and slope \(-(L-w)/w\) inside it. The added potential is \(m\,s(z)/(\varepsilon_0L)\), with \(m=\int s\rho\,dz\) over the cell. Write \(E_H\) for the field of the cell's own charge. Since \(s\) and \(E_H\) are both periodic, integration by parts leaves no end terms:

\[
m=\varepsilon_0\int s\,\frac{dE_H}{dz}dz
=-\varepsilon_0\int_{\rm out}E_H\,dz
+\varepsilon_0\frac{L-w}{w}\int_{\rm in}E_H\,dz .
\]

Because \(E_H\) has zero mean, \(\int_{\rm out}E_H\,dz=-\int_{\rm in}E_H\,dz\). Therefore

\[
m=\varepsilon_0\frac Lw\int_{\rm in}E_H\,dz=\varepsilon_0Lh,
\]

where \(h\) is the average of \(E_H\) over the jump. The added field is minus the gradient of the added potential: \(-h\) outside the jump and \(+h(L-w)/w\) inside.

Suppose the charge density is already finished and does not respond, and let the jump lie within layer \(c\). For the smooth layer fields used here, \(h=E_c\). In an atomistic density, the field oscillations between atomic planes also enter \(h\), unless \(w\) is a whole number of their periods, and make the result still more sensitive to the jump. Outside the jump, the host field becomes \(E_c-E_c=0\) and the other layer's field becomes \(E_o-E_c\). Inside the jump the field is

\[
E_c+E_c\frac{L-w}{w}=\frac{E_cL}{w},
\]

so the jump carries a voltage \(E_cL\). The host field has been squeezed into a narrow step, and the other layer's field has been altered.

With \(w=0.5\) nm and the jump centred in the barrier, the well field becomes \(7.059+4.706=11.765\) MV/cm, and the step is −2.35 V. The transition is 2.73 eV. The correction has strengthened the field it was meant to remove. With the jump centred in the well, the barrier field becomes −11.76 MV/cm and a step of 3.53 V divides the well. This exceeds the gap, so the conduction edge in one half lies 0.13 eV below the valence edge in the other. Confinement energies of 1.09 eV in total bring the transition up to 0.96 eV. Even this value is not fixed by the choice of layer: moving the same jump through the well gives transitions from about 0.9 to 2.4 eV. The two cell dipoles that set these corrections are −2.08 and +3.13 µC/cm² times nm: two signs for one crystal, as \(m=\varepsilon_0LE\) requires.

## What it does self-consistently

In a self-consistent calculation the material responds to the sawtooth, and the outcome is less simple. Let \(\chi_j\) be the susceptibility within the jump; it may differ from \(\chi_c\), since a local bulk response is doubtful over a few tenths of a nanometre. The zero-field polarization there remains \(P_c\).

The bound charge is \(\rho=-dP_{\rm tot}/dz\), where \(P_{\rm tot}\) is the total polarization. Combined with \(dE_H/dz=\rho/\varepsilon_0\), this makes \(C=\varepsilon_0E_H+P_{\rm tot}\) uniform. The material responds to the total field, which includes the sawtooth. Inside the jump \(E_H=h\), and the total field is \(E_j=h+h(L-w)/w=hL/w\). Outside it, \(E_H\) equals the total field plus \(h\). Hence

\[
\begin{aligned}
\text{jump:}\quad &C=\varepsilon_0h+P_c+\varepsilon_0\chi_jE_j,\\
\text{host:}\quad &C=\varepsilon_0h+P_c+\varepsilon_0\varepsilon_cE_c,\\
\text{other:}\quad &C=\varepsilon_0h+P_o+\varepsilon_0\varepsilon_oE_o .
\end{aligned}
\]

In the last two lines \(1+\chi_i\) has been written as \(\varepsilon_i\). Equating the first two gives \(\chi_jE_j=\varepsilon_cE_c\). Equating the last two gives

\[
\varepsilon_oE_o=\varepsilon_cE_c-\frac{P_o-P_c}{\varepsilon_0}.
\]

The total field still has zero mean, because the sawtooth is periodic:

\[
wE_j+(l_c-w)E_c+l_oE_o=0 .
\]

For \(\chi_j\neq0\), substitute \(E_j=\varepsilon_cE_c/\chi_j\) and the expression for \(E_o\), then multiply by \(\varepsilon_o\):

\[
E_c=\frac{l_o(P_o-P_c)}
{\varepsilon_0\left\{\varepsilon_o\left[l_c+w\left(\varepsilon_c/\chi_j-1\right)\right]+\varepsilon_cl_o\right\}} . \tag{3}
\]

For \(\chi_j=0\), the relation \(\chi_jE_j=\varepsilon_cE_c\) gives \(E_c=0\) directly. This is the case of a jump in vacuum. The vacuum field vanishes for every \(w\) and every position within the vacuum, and the slab has its isolated field. The correction works there because nothing in the jump can polarize.

In a material with \(\chi_j=\chi_c\), the bracket in (3) becomes \(l_c+w/\chi_c\). The host screens most of the artificial step, and the correction acts like a slight thickening of the host. For \(w=0.5\) nm in the barrier, the extra thickness is \(0.5/8=0.06\) nm, and the well field rises from 7.06 to 7.11 MV/cm. Doubling \(w\) gives 7.17 MV/cm. The transition energies are 3.288 and 3.282 eV. The permittivities used here include the relaxation of the atoms. If the atoms stay fixed when the correction is switched on, only the electrons screen the step; with rough electronic permittivities of 5.35 for GaN and 4.6 for AlN, the two well fields become 7.17 and 7.28 MV/cm. A self-consistent correction can thus look harmless, but its small effect still depends on \(w\).

With weaker screening in the jump the effect grows. Keeping \(w=0.5\) nm in the barrier, \(\chi_j=1\) gives a well field of 8.98 MV/cm and a transition at 3.08 eV, and \(\chi_j=0\) gives 11.29 MV/cm and 2.79 eV. These values of \(\chi_j\) explore the formula; they are not predictions of the response of AlN.

## Which system has been modelled instead

The unscreened limit shows what the correction substitutes. With the jump in the barrier, \(E_b=0\) and \(E_w=\Delta P/(\varepsilon_0\varepsilon_w)=11.29\) MV/cm. Equation (1) gives the same well field as \(l_b\to\infty\), when the barrier field tends to zero. These are the layer fields of one well between very thick barriers, not those of a superlattice with 3 nm barriers. If the single well is the target, thicker barriers approach it without an artificial step, though slowly: with 24 nm barriers the well field is still 7% too low.

With the unscreened jump in the well, \(E_w=0\) and \(E_b=-\Delta P/(\varepsilon_0\varepsilon_b)=-12.55\) MV/cm. In the linear model without free charge, a superlattice has these layer fields under a voltage of

\[
l_bE_b=-3\ \text{nm}\times12.55\ \text{MV/cm}=-3.76\ \text{V}
\]

per period. That is a strongly biased stack, and it has no compensating step inside each well. The energy drop per period is about equal to the 3.73 eV transition of the flat well, so the state lies near the threshold at which charge can tunnel between the bands of neighbouring wells and the assumption of no free charge fails. The 0.03 eV margin is smaller than the uncertainty of the inputs, so the model does not decide on which side of that threshold a real stack lies. In both cases the correction has changed the electrical problem.

## How far the model can be trusted

Built-in fields of several MV/cm are typical of thin GaN/AlN layers, so the example lies in a realistic regime. The well field is about 2.4 times a rough bulk breakdown field of 3 MV/cm for GaN. That comparison alone does not imply breakdown here: an electron crossing the well gains at most 1.41 eV from the field, less than the gap, and tunnelling between bands at this field would need 4.8 nm, more than the well width. If thicker layers or a larger \(\Delta P\) brought the transition energy down to zero, charge would move between the interfaces and equation (1) would fail. A computed band gap that is too small can cause this prematurely.

Real devices also contain free charge. Donors at \(10^{17}\) cm⁻³ supply \(5\times10^{10}\) cm⁻² per period, which can change a field by about 0.01 MV/cm; the same linear estimate gives 1 MV/cm at \(10^{19}\) cm⁻³. Both figures count the donors of one period; in a depleted region the contributions of successive periods add up. Strong doping, a wide depleted region or carrier injection therefore breaks the assumption of no free charge.

The transition energy itself is uncertain, because the inputs are rough and some effects are left out. Raising \(\Delta P\) by 10% lowers it by 72 meV, a 25% larger electron mass lowers it by 55 meV, and doubling the hole mass lowers it by 80 meV. Smearing the field over about 0.5 nm at the interfaces raises it by 14 meV. The ideal two-dimensional exciton formula gives a binding energy of 91 meV, and a rough strain estimate gives a gap shift of order 0.1 eV. The frozen corrections moved the transition by 0.57 and 2.33 eV, several times any one of these.

The practical criterion is the location of the jump. If the cell contains vacuum wide enough to hold the jump where the charge density is negligible, and an isolated slab is wanted, the correction is appropriate. If every part of the cell is material and the target is an unbiased, thick superlattice, the periodic fields should be kept.
